**Transmission and conductance of a smooth graphene p-n junction**

Conventions. The elementary charge is q > 0, and F > 0 is the magnitude of the field along x. The electron potential energy is U(x) = qFx, the Fermi energy is zero, and the junction is uniform along y, so that the wave number ky is conserved. Near one valley of gapless graphene the Hamiltonian is

H = ħv(−iσx ∂/∂x + σy ky) + qFx,

with Dirac velocity v and Pauli matrices σx, σy. The other valley follows from ky → −ky. Electrons at the Fermi energy lie in the conduction band for x < 0 (n side) and in the valence band for x > 0 (p side).

**Problem 1. Transverse momentum as a gap**

Find the gap seen by an electron of fixed ky, and the strip in which its motion along x is classically forbidden.

*Solution.* Without the field, a plane wave gives H = ħv(σx kx + σy ky). Since σx and σy anticommute and each squares to 1, H² = ħ²v²(kx² + ky²). The bands are therefore

E = ±ħv √(kx² + ky²).

At fixed ky their smallest separation, at kx = 0, is 2ħv|ky|. The half gap is ħv|ky|.

With the field, the local band energy at the Fermi level is −qFx, so

kx² = (qFx/ħv)² − ky².

This is negative for |x| < xt, where xt = ħv|ky|/(qF). At ky = 0 the strip has zero width.

**Problem 2. The semiclassical exponent**

Evaluate the tunnelling factor exp(−2∫κ dx) across the forbidden strip.

*Solution.* Inside the strip kx = iκ with κ = √(ky² − (qFx/ħv)²). The substitution x = xt s gives

2∫κ dx = 2|ky| xt ∫₋₁¹ √(1 − s²) ds = π|ky| xt = πħv ky²/(qF).

The semiclassical estimate is thus exp[−πħv ky²/(qF)]. It leaves open whether a prefactor is present, which the wave equation decides.

**Problem 3. Transmission from the wave equation**

Solve Hψ = 0 in an unbounded uniform field and find the transmission probability T(ky).

*Solution.* Use the length ℓ = √(ħv/(qF)) and the variables ξ = x/ℓ and p = ky ℓ. Expand the spinor in eigenvectors of σx:

ψ = [a (1, 1) − i b (1, −1)]/√2.

In this basis σx becomes σz and σy becomes σx, so Hψ = 0 reads

a′ = −iξa − ipb,
b′ = iξb + ipa.

The velocity operator along x is vσx. Hence a is the amplitude moving to the right, b is the amplitude moving to the left, and the current is proportional to |a|² − |b|². The two equations show that this difference is independent of ξ.

Let the solution that starts from a = 1, b = 0 at ξ = 0 be a = A(ξ), b = C(ξ). Eliminating b gives

A″ + (ξ² + i − p²)A = 0.

The solution with A(0) = 1 and A′(0) = 0 is

A = exp(−iξ²/2) M(−ip²/4; 1/2; iξ²),

where M is Kummer's confluent hypergeometric function. A is even, C is odd, and |A|² − |C|² = 1.

The equations keep their form when (a, b) is replaced by (b*, a*). The solution that starts from a = 0, b = 1 is therefore (C*, A*).

For a wave incident from the left, no left-moving wave may arrive from the far right. Take a point X > 0, with A and C evaluated there, and combine the two solutions with coefficients A* and −C:

- at ξ = X: b = A*C − CA* = 0 and a = |A|² − |C|² = 1;
- at ξ = −X, where C changes sign: a = |A|² + |C|².

The ratio of transmitted to incident current is then

T = lim 1/(|A|² + |C|²)² = lim 1/(2|A|² − 1)² for X → ∞.

For large X, the Kummer function tends to

Γ(1/2)/Γ(1/2 + ip²/4) · (−iX²)^(ip²/4).

The phase of −iX² is −π/2, so the last factor has squared modulus exp(πp²/4). With |Γ(1/2 + iu)|² = π/cosh(πu),

|A|² → exp(πp²/4) cosh(πp²/4) = [1 + exp(πp²/2)]/2.

Hence 2|A|² − 1 → exp(πp²/2), and

**T(ky) = exp(−πp²) = exp[−πħv ky²/(qF)].**

The prefactor is 1 for every ky. An electron at normal incidence, ky = 0, is transmitted with probability 1. Because T is even in ky, both valleys have the same transmission.

**Problem 4. Conductance per width**

A junction of width W connects two reservoirs. Transport is phase coherent, the junction is the only scatterer, the temperature is zero and the bias is small. Find G/W. Then express it through the Fermi wave number kF for a potential that is linear from x = −d to x = d and constant outside, with wave number kF on both sides.

*Solution.* The Landauer formula with two spins and two valleys gives G = (4q²/h) Σ T(ky). For a wide junction the allowed ky are spaced by 2π/W, so the sum becomes an integral:

G/W = (4q²/h) ∫ (dky/2π) exp(−πℓ²ky²).

Extended over all ky, the Gaussian integral equals 1/ℓ. Therefore

**G/W = (2q²/(πh)) √(qF/(ħv)).**

In the linear ramp, the potential energy changes by ħv kF between the centre and x = d. Thus qF = ħv kF/d and ℓ = √(d/kF). Assigning to each mode the transmission of the unbounded field gives

**G/W = (2q²/(πh)) √(kF/d).**

The velocity has cancelled. Here d is half the length of the ramp; in terms of the full length L = 2d, the root is √(2kF/L).

The leads supply modes with |ky| < kF. Restricting the integral to them multiplies the result by erf(√(πkF d)).

In terms of the angle of incidence θ, with ky = kF sin θ, the transmission is

T(θ) = exp(−πkF d sin²θ).

**Problem 5. An encapsulated graphene junction**

A graphene sheet encapsulated in hexagonal boron nitride has a p-n junction with d = 20 nm. Model the sheet as gapless and free of other scatterers, with an assumed carrier density n = 10¹² cm⁻² of electrons on one side and of holes on the other. Use the ramp and the transmission rule of Problem 4. Find the conductance per width, the angular selectivity and the field.

*Solution.* With fourfold degeneracy, the filled circle of radius kF holds n = 4πkF²/(2π)² = kF²/π carriers per area. Hence

kF = √(πn) = 0.177 nm⁻¹ and kF d = 3.54.

The conductance per width is

G/W = (2q²/(πh)) √(kF/d) = 2320 S/m.

Its inverse, the resistance times width, is 431 Ω μm. Restricting the integral to |ky| < kF lowers G/W by a fraction 2.4 × 10⁻⁶.

For comparison, the same sheet with T = 1 for all modes with |ky| < kF has G/W = 4q²kF/(πh). The junction conducts the fraction

1/(2√(kF d)) = 0.266

of this value. The transmission falls to one half at the angle given by sin²θ = ln 2/(πkF d), which is θ = 14.4°.

The field requires the velocity. With an assumed v = 10⁶ m/s, the potential energy changes by ħv kF = 117 meV over the distance d, and

F = ħv kF/(qd) = 5.83 mV/nm.

Inserting this F into (2q²/(πh)) √(qF/(ħv)) returns the same G/W. At fixed carrier density, a ramp four times as long halves the conductance per width, since G/W varies as d^(−1/2).